# When an Adatom on a Tight-Binding Chain Has Bound States: a program that tests the result

```python
"""
Result under test: an adatom coupled by V to the end of a semi-infinite
tight-binding chain (hopping t, all site energies equal to zero) has bound
states if and only if V^2 > 2 t^2. They are then two, at
E = +-V^2/sqrt(V^2 - t^2), outside the band |E| <= 2t.
Symbols: lam = ratio of neighbouring chain amplitudes, Z = adatom weight of
one bound state, offset = adatom energy minus chain site energy,
overlap = overlap integral of the adatom orbital with the first chain site.
Matrix elements are -V and -t. Energies in eV, lengths in nm.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.sparse import bmat, csr_matrix, diags, identity, kron
from scipy.sparse.linalg import eigsh

t = 1.1             # rough: quarter of the nickel d-band width
V = 3.0             # rough: hydrogen-nickel coupling at the adsorption site
T_wall = 400.0      # K
decay_nm = 0.1      # rough decay length of V with height
overlap = 0.2       # rough
t_sp, V_sp = 2.5, 1.0   # rough: wide sp band and its coupling
image_nm = 0.1      # illustrative distance from the image plane; hydrogen adsorbed
                    # on nickel sits at or inside that plane, so U_image is no estimate
hartree = const.value("Hartree energy in eV")
bohr_nm = const.value("Bohr radius") * 1e9


def matrices(n_sites, coupling, offset=0.0, s=0.0):
    """Hamiltonian and overlap matrix; index 0 is the adatom."""
    hop = np.full(n_sites, -t)
    hop[0] = -coupling
    H = np.diag(hop, 1) + np.diag(hop, -1)
    H[0, 0] = offset
    S = np.eye(n_sites + 1)
    S[0, 1] = S[1, 0] = s
    return H, S


def levels(n_sites, coupling, offset=0.0, s=0.0):
    H, S = matrices(n_sites, coupling, offset, s)
    if s == 0.0:
        return np.linalg.eigvalsh(H)
    return eigh(H, S, eigvals_only=True)


def exit_coupling(n_sites, offset=0.0, s=0.0):
    """Coupling at which the lowest level crosses the lower band edge."""
    return brentq(lambda v: levels(n_sites, v, offset, s)[0] + 2 * t,
                  0.5 * t, 4 * t, xtol=1e-12)


def count_outside(coupling, n_sites=300):
    return int(np.sum(np.abs(levels(n_sites, coupling)) > 2 * t + 1e-10))


# Number of states outside the band, below and above the threshold
for ratio in (0.3, 0.9, 1.0, 1.2, 1.40, 1.414):
    assert count_outside(ratio * t) == 0
for ratio in (1.43, 1.6, 2.5, 6.0):
    assert count_outside(ratio * t) == 2

# Threshold of finite chains, found by diagonalization
finite = {}
for n in (10, 40, 160):
    finite[n] = (exit_coupling(n) / t) ** 2
    assert abs(finite[n] - 2 * (1 + 1 / n)) < 1e-7

# Threshold with unequal site energies; a positive offset hinders the lower state
for offset in (-0.5, 0.5):
    n = 80
    found = exit_coupling(n, offset) ** 2
    assert abs(found - t * (2 * t + offset) * (1 + 1 / n)) < 1e-7
    # the upper state follows from the opposite offset by mirror symmetry
    assert abs(levels(n, V, offset)[-1] + levels(n, V, -offset)[0]) < 1e-10
offset_limit = V**2 / t - 2 * t
for sign in (-1, 1):
    inside = levels(300, V, sign * (offset_limit - 0.5))
    beyond = levels(300, V, sign * (offset_limit + 0.5))
    assert np.sum(np.abs(inside) > 2 * t + 1e-10) == 2
    assert np.sum(np.abs(beyond) > 2 * t + 1e-10) == 1

# Energies, decay and adatom weight of the bound states
E_bound = V**2 / np.sqrt(V**2 - t**2)
lam = t / np.sqrt(V**2 - t**2)
Z = (V**2 - 2 * t**2) / (2 * (V**2 - t**2))
energies, vectors = np.linalg.eigh(matrices(200, V)[0])
for index, sign in ((0, 1), (-1, -1)):
    vec = vectors[:, index]
    assert abs(energies[index] + sign * E_bound) < 1e-10
    assert abs(vec[3] / vec[2] - sign * lam) < 1e-9
    assert abs(vec[0] ** 2 - Z) < 1e-10


# Adatom weight in the continuum, by quadrature over E = 2t cos(theta)
def continuum_weight(coupling):
    def integrand(theta):
        E = 2 * t * np.cos(theta)
        g_end = np.exp(-1j * theta) / t
        density = -(1 / (E - coupling**2 * g_end)).imag / np.pi
        return density * 2 * t * np.sin(theta)
    return quad(integrand, 0, np.pi, limit=300)[0]


for ratio in (0.5, 1.0, 1.3, np.sqrt(2)):
    assert abs(continuum_weight(ratio * t) - 1) < 1e-6
band_weight = continuum_weight(V)
assert abs(band_weight - t**2 / (V**2 - t**2)) < 1e-8
assert abs(band_weight + 2 * Z - 1) < 1e-8

# Quadratic emergence just above threshold, from diagonalization
delta = 0.02
E_near = levels(700, t * np.sqrt(2 * (1 + delta)))[-1]
rise = E_near / (2 * t) - 1
assert abs(rise / (delta**2 / 2) - (1 - 2 * delta)) < 5 * delta**2

# Sum-of-squares identity for H + 2t, symbolically on a five-site chain
ts, Vs, a = sp.symbols("t V a", positive=True)
c = list(sp.symbols("c1:6", real=True)) + [sp.Integer(0)]
form = 2 * ts * (a**2 + sum(x**2 for x in c)) - 2 * Vs * a * c[0]
form -= 2 * ts * sum(c[i] * c[i + 1] for i in range(5))
squares = ts * sum((c[i] - c[i + 1]) ** 2 for i in range(5))
squares += ts * (c[0] - Vs * a / ts) ** 2 + (2 * ts - Vs**2 / ts) * a**2
assert sp.expand(form - squares) == 0

# Height above the adsorption site at which the bound states split off
V_crit = np.sqrt(2) * t
height = decay_nm * np.log(V / V_crit)
assert count_outside(V * np.exp(-(height - 0.005) / decay_nm)) == 2
assert count_outside(V * np.exp(-(height + 0.005) / decay_nm)) == 0


# Neglected: repulsion of two electrons in the hydrogen 1s orbital
def repulsion_integrand(r):
    shell = 4 * r**2 * np.exp(-2 * r)
    enclosed = 1 - np.exp(-2 * r) * (1 + 2 * r + 2 * r**2)
    return 2 * shell * enclosed / r


U_hartree = quad(repulsion_integrand, 0, 50, points=[1, 5])[0]
assert abs(U_hartree - 5 / 8) < 1e-8
U_bare = U_hartree * hartree
U_image = U_bare - hartree * bohr_nm / (2 * image_nm)

# Neglected: sp band, which turns the bound state into a resonance
E = np.linspace(2 * t + 0.01, 4.5, 200001)
g_d = (E - np.sqrt(E**2 - 4 * t**2)) / (2 * t**2)
g_sp = (E - 1j * np.sqrt(4 * t_sp**2 - E**2)) / (2 * t_sp**2)
spectrum = -(1 / (E - V**2 * g_d - V_sp**2 * g_sp)).imag / np.pi
above_half = E[spectrum > spectrum.max() / 2]
E_peak = E[np.argmax(spectrum)]
fwhm = above_half[-1] - above_half[0]
bare_half = V_sp**2 * np.sqrt(4 * t_sp**2 - E_bound**2) / (2 * t_sp**2)
first_order = 2 * Z * bare_half
assert abs(fwhm / first_order - 1) < 0.2   # first order in V_sp^2 only
lifetime_fs = const.hbar / (fwhm * const.e) * 1e15

# Neglected: three dimensions; simple cubic half-space of equal bandwidth
t3 = t / 3
k = (np.arange(300) + 0.5) * np.pi / 300
lateral = 2 * np.cos(k)[:, None] + 2 * np.cos(k)[None, :]


def surface_green(energy):
    x = energy / t3 - lateral
    return np.mean(x - np.sqrt(np.maximum(x**2 - 4, 0))) / (2 * t3)


V_crit_3d = np.sqrt(2 * t / surface_green(2 * t))
E_3d = brentq(lambda e: e - V**2 * surface_green(e), 2 * t, 10.0)


def path(n):
    return diags([np.ones(n - 1), np.ones(n - 1)], [-1, 1])


def cluster_top(coupling, nx=17, nz=12):
    """Highest level of a finite cubic block with an on-top adatom."""
    ix, iz = identity(nx), identity(nz)
    block = kron(kron(path(nx), ix), iz) + kron(kron(ix, path(nx)), iz)
    block = t3 * (block + kron(kron(ix, ix), path(nz)))
    site = ((nx // 2) * nx + nx // 2) * nz
    link = csr_matrix(([coupling], ([0], [site])), shape=(1, nx * nx * nz))
    H = bmat([[csr_matrix((1, 1)), link], [link.T, block]], format="csr")
    start = np.ones(H.shape[0])
    return eigsh(H, k=1, which="LA", v0=start,
                 return_eigenvectors=False)[0]


assert abs(cluster_top(V) - E_3d) < 1e-5
assert cluster_top(1.15 * V_crit_3d) > 2 * t
assert cluster_top(0.90 * V_crit_3d) < 2 * t

# Neglected: orbital overlap
with_overlap = levels(200, V, s=overlap)
n = 80
found = exit_coupling(n, s=overlap)
assert abs(found - 2 * t * overlap - t * np.sqrt(2 * (1 + 1 / n))) < 1e-7
V_crit_overlap = V_crit + 2 * t * overlap

kT = const.k * T_wall / const.e
assert kT < E_bound - 2 * t

print("INPUTS (rough, hydrogen on nickel)")
print(f"hopping t = {t:.2f} eV")
print(f"coupling V = {V:.2f} eV")
print(f"band edges = +-{2*t:.2f} eV, width {4*t:.2f} eV")
print(f"wall temperature = {T_wall:.0f} K")
print(f"decay length of V = {decay_nm:.2f} nm")
print("THRESHOLD")
for n, value in finite.items():
    print(f"V^2/t^2 at exit, chain of {n} sites = {value:.5f}")
print(f"critical coupling sqrt(2) t = {V_crit:.4f} eV")
print(f"V^2/t^2 in the example = {V**2/t**2:.3f}")
print(f"delta = {delta:.2f}: |E|/2t - 1 = {rise:.4e}")
print("BOUND STATES")
print(f"energies = +-{E_bound:.4f} eV")
print(f"energies = +-{E_bound/hartree:.5f} hartree")
print(f"distance from band edge = {E_bound-2*t:.4f} eV")
print(f"amplitude ratio |lambda| = {lam:.4f}")
print(f"density ratio lambda^2 = {lam**2:.4f}")
print(f"adatom weight Z of each state = {Z:.4f}")
print(f"adatom weight in the band = {band_weight:.4f}")
print(f"splitting-off height above site = {height:.4f} nm")
print("NEGLECTED EFFECTS")
print(f"largest offset |Delta| keeping both = {offset_limit:.3f} eV")
print(f"1s repulsion U, bare = {U_bare:.2f} eV")
print(f"half of bare U = {U_bare/2:.2f} eV")
print(f"image-plane distance used = {image_nm:.2f} nm")
print(f"U with illustrative image reduction = {U_image:.2f} eV")
print(f"half of reduced U = {U_image/2:.2f} eV")
print(f"sp chain: hopping {t_sp:.2f} eV, coupling {V_sp:.2f} eV")
print(f"resonance position with sp band = +-{E_peak:.3f} eV")
print(f"resonance full width = {fwhm:.3f} eV")
print(f"first-order full width = {first_order:.3f} eV")
print(f"resonance lifetime = {lifetime_fs:.2f} fs")
print(f"cubic half-space: hopping = {t3:.4f} eV")
print(f"cubic half-space: critical V = {V_crit_3d:.3f} eV")
print(f"cubic half-space: energies = +-{E_3d:.3f} eV")
print(f"overlap used = {overlap:.2f}")
print(f"with overlap: lower state = {with_overlap[0]:.3f} eV")
print(f"with overlap: upper state = {with_overlap[-1]:.3f} eV")
print(f"with overlap: lower-state critical V = {V_crit_overlap:.3f} eV")
print(f"kT at the wall = {kT:.4f} eV")
print("all good")
```

Output:

```
INPUTS (rough, hydrogen on nickel)
hopping t = 1.10 eV
coupling V = 3.00 eV
band edges = +-2.20 eV, width 4.40 eV
wall temperature = 400 K
decay length of V = 0.10 nm
THRESHOLD
V^2/t^2 at exit, chain of 10 sites = 2.20000
V^2/t^2 at exit, chain of 40 sites = 2.05000
V^2/t^2 at exit, chain of 160 sites = 2.01250
critical coupling sqrt(2) t = 1.5556 eV
V^2/t^2 in the example = 7.438
delta = 0.02: |E|/2t - 1 = 1.9229e-04
BOUND STATES
energies = +-3.2246 eV
energies = +-0.11850 hartree
distance from band edge = 1.0246 eV
amplitude ratio |lambda| = 0.3941
density ratio lambda^2 = 0.1553
adatom weight Z of each state = 0.4223
adatom weight in the band = 0.1553
splitting-off height above site = 0.0657 nm
NEGLECTED EFFECTS
largest offset |Delta| keeping both = 5.982 eV
1s repulsion U, bare = 17.01 eV
half of bare U = 8.50 eV
image-plane distance used = 0.10 nm
U with illustrative image reduction = 9.81 eV
half of reduced U = 4.90 eV
sp chain: hopping 2.50 eV, coupling 1.00 eV
resonance position with sp band = +-3.344 eV
resonance full width = 0.278 eV
first-order full width = 0.258 eV
resonance lifetime = 2.37 fs
cubic half-space: hopping = 0.3667 eV
cubic half-space: critical V = 1.961 eV
cubic half-space: energies = +-3.124 eV
overlap used = 0.20
with overlap: lower state = -2.743 eV
with overlap: upper state = 3.963 eV
with overlap: lower-state critical V = 1.996 eV
kT at the wall = 0.0345 eV
all good
```
